# Lorentz deflection, Bragg angles and the defocus for domain-wall contrast: a numerical check

```python
"""Lorentz deflection and Fresnel defocus for a magnetic film.

Results under test:
  beta = e*lambda*B*t/h (small angle), beta/(2*theta_B) = e*B*t*d/h,
  defocus = C*delta/beta for small contrast C of a tanh domain wall.
B: in-plane induction; t: film thickness; d: lattice-plane spacing;
delta: wall half-width parameter in B*tanh(x/delta); lambda: wavelength;
theta_B: Bragg angle; C: half the bright-minus-dark central intensity
relative to unit background. SI units are used internally.
The film is a pure phase object, except in the Fourier sums for the spots,
where the lattice modulates the amplitude. Stray fields and lens aberrations
are left out.
"""
import numpy as np
from scipy.constants import c, e, h, hbar, m_e
from scipy.integrate import solve_ivp

voltage = 200e3
induction = 1.0
thickness = 50e-9
plane_spacing = 0.2e-9
wall_width = 20e-9
target_contrast = 0.1
source_angle = 50e-6
period = 4e-6


def electron_wavelength(accelerating_voltage):
    energy = e * accelerating_voltage
    return h / np.sqrt(2 * m_e * energy + (energy / c) ** 2)


def trajectory_angle(accelerating_voltage, field, film_thickness):
    """Integrate the relativistic Lorentz force until the exit face."""
    gamma = 1 + e * accelerating_voltage / (m_e * c**2)
    speed = c * np.sqrt(1 - 1 / gamma**2)
    momentum = gamma * m_e * speed
    turn = e * field * film_thickness / momentum

    def motion(_, state):
        _, px, pz = state
        return [pz, turn * pz, -turn * px]

    def exit_face(_, state):
        return state[0] - 1

    exit_face.terminal = True
    exit_face.direction = 1
    result = solve_ivp(motion, (0, 1.3), [0, 0, 1], method="DOP853",
                       events=exit_face, rtol=1e-11, atol=1e-14,
                       max_step=0.05)
    assert len(result.y_events[0]) == 1
    _, px, pz = result.y_events[0][0]
    return np.arctan2(px, pz)


def propagate(wave, spacing, distance, wave_number):
    frequency = 2 * np.pi * np.fft.fftfreq(len(wave), spacing)
    kernel = np.exp(-1j * distance * frequency**2 / (2 * wave_number))
    return np.fft.ifft(np.fft.fft(wave) * kernel)


def log_cosh(value):
    return np.logaddexp(value, -value) - np.log(2)


def wall_wave(field, points=8192):
    """Periodic phase object with two walls of opposite sign."""
    x = -period / 4 + np.arange(points) * period / points
    profile_integral = wall_width * (
        log_cosh(x / wall_width)
        - log_cosh((x - period / 2) / wall_width)
        - x / wall_width)
    wave = np.exp(1j * e * field * thickness / hbar * profile_integral)
    return x, wave


def wall_centres(field, distance, wave_number, points=8192):
    _, wave = wall_wave(field, points)
    image = np.abs(propagate(wave, period / points, distance,
                             wave_number)) ** 2
    return image[3 * points // 4], image[points // 4]


wavelength = electron_wavelength(voltage)
wave_number = 2 * np.pi / wavelength
deflection = e * wavelength * induction * thickness / h
bragg_angle = np.arcsin(wavelength / (2 * plane_spacing))
scattering_angle = 2 * bragg_angle
flux_ratio = e * induction * thickness * plane_spacing / h

# Classical trajectory, including a thick slab where the sine matters.
traced_angle = trajectory_angle(voltage, induction, thickness)
assert np.isclose(traced_angle, deflection, rtol=1e-6)
thick_slab = 0.5e-3
thick_angle = trajectory_angle(voltage, induction, thick_slab)
thick_sine = e * wavelength * induction * thick_slab / h
assert np.isclose(np.sin(thick_angle), thick_sine, rtol=1e-6)

# The ratio of deflection to scattering angle is independent of voltage.
voltage_results = []
for test_voltage in (100e3, 200e3, 300e3):
    test_wavelength = electron_wavelength(test_voltage)
    test_deflection = trajectory_angle(test_voltage, induction, thickness)
    test_bragg = 2 * np.arcsin(test_wavelength / (2 * plane_spacing))
    test_ratio = test_deflection / test_bragg
    assert np.isclose(test_ratio, flux_ratio, rtol=2e-4)
    voltage_results.append((test_voltage, test_deflection, test_ratio))

# Explicit Fourier sums locate direct and diffracted magnetic spots.
samples_per_plane = 8
number_of_planes = 2000
sample_index = np.arange(samples_per_plane * number_of_planes)
lattice_x = (sample_index - sample_index.mean()) * (
    plane_spacing / samples_per_plane)
flux_phase = e * induction * thickness * lattice_x / hbar
lattice_wave = ((1 + 0.5 * np.cos(2 * np.pi * lattice_x / plane_spacing))
                * np.exp(1j * flux_phase))
angle_offsets = np.linspace(0, 60e-6, 601)
spot_offsets = []
for centre_angle in (0.0, scattering_angle):
    strengths = [abs(np.sum(lattice_wave * np.exp(
        -1j * wave_number * (centre_angle + offset) * lattice_x)))
        for offset in angle_offsets]
    spot_offsets.append(angle_offsets[np.argmax(strengths)])
# Grid spacing is 0.1 microrad; arcsine and paraxial angles differ slightly.
assert abs(spot_offsets[0] - deflection) < 0.15e-6
assert abs(spot_offsets[1] - deflection) < 0.30e-6

# Wave propagation tests the ray estimate at both walls.
defocus = target_contrast * wall_width / deflection
bright, dark = wall_centres(induction, defocus, wave_number)
wave_contrast = (bright - dark) / 2
ray_bright = 1 / (1 - target_contrast)
ray_dark = 1 / (1 + target_contrast)
assert abs(bright - ray_bright) < 0.005
assert abs(dark - ray_dark) < 0.005
assert np.isclose(wave_contrast, target_contrast, rtol=0.03)
reversed_bright, reversed_dark = wall_centres(
    induction, -defocus, wave_number)
assert reversed_bright < 1 < reversed_dark

# A weak wall isolates the leading diffraction loss from ray nonlinearity.
diffraction_parameter = defocus / (2 * wave_number * wall_width**2)
test_parameter = 0.05
weak_field = 0.01
weak_distance = test_parameter * 2 * wave_number * wall_width**2
weak_bright, weak_dark = wall_centres(
    weak_field, weak_distance, wave_number)
weak_deflection = e * wavelength * weak_field * thickness / h
weak_ray_contrast = weak_distance * weak_deflection / wall_width
weak_loss = 1 - (weak_bright - weak_dark) / (2 * weak_ray_contrast)
predicted_weak_loss = 8 * test_parameter**2 / 3
assert np.isclose(weak_loss, predicted_weak_loss, rtol=0.10)

# At ray crossing the wave intensity is finite and grid-converged.
crossing_defocus = wall_width / deflection
crossing_bright, _ = wall_centres(
    induction, crossing_defocus, wave_number)
crossing_fine, _ = wall_centres(
    induction, crossing_defocus, wave_number, points=16384)
assert np.isclose(crossing_bright, crossing_fine, rtol=1e-6)

# Incoherent sum over tilted incident waves tests source blur.
x, film_wave = wall_wave(induction)
tilt_unit = wavelength / period
last_tilt = int(5 * source_angle / tilt_unit)
tilts = np.arange(-last_tilt, last_tilt + 1, 2)
weights = np.exp(-0.5 * (tilts * tilt_unit / source_angle) ** 2)
weights /= weights.sum()
blurred = np.zeros(len(x))
for tilt, weight in zip(tilts, weights):
    tilted = film_wave * np.exp(2j * np.pi * tilt * x / period)
    blurred += weight * np.abs(propagate(
        tilted, period / len(x), defocus, wave_number)) ** 2
blurred_contrast = (blurred[3 * len(x) // 4] - blurred[len(x) // 4]) / 2
blur_width = source_angle * defocus
blur_loss = 1 - blurred_contrast / wave_contrast
predicted_blur_loss = (blur_width / wall_width) ** 2
# Finite contrast raises this loss and higher blur terms lower it, each by
# several percent; here the two nearly cancel.
assert np.isclose(blur_loss, predicted_blur_loss, rtol=0.15)
source_limit = wall_width / defocus

# A defocus scan finds the first contrast maximum of a weak phase grating of
# zero thickness. The 50 nm film is thicker than this defocus, so the value
# gives only the nanometre scale for its lattice contrast.
grating_points = 64
grating_x = np.arange(grating_points) * plane_spacing / grating_points
grating_wave = np.exp(0.01j * np.cos(2 * np.pi * grating_x / plane_spacing))
distances = np.linspace(0, 15e-9, 301)
grating_contrasts = []
for distance in distances:
    image = np.abs(propagate(grating_wave, plane_spacing / grating_points,
                             distance, wave_number)) ** 2
    grating_contrasts.append((image.max() - image.min()) / 2)
scanned_lattice_defocus = distances[np.argmax(grating_contrasts)]
lattice_defocus = plane_spacing**2 / (2 * wavelength)
assert abs(scanned_lattice_defocus - lattice_defocus) < 0.1e-9

print(f"Accelerating voltage: {voltage / 1e3:.0f} kV")
print(f"Magnetic induction: {induction:.1f} T")
print(f"Film thickness: {thickness * 1e9:.0f} nm")
print(f"Lattice-plane spacing: {plane_spacing * 1e9:.1f} nm")
print(f"Wall parameter delta: {wall_width * 1e9:.0f} nm")
print(f"Target contrast: {target_contrast:.2f} (dimensionless)")
print(f"Electron momentum: {h / wavelength:.4e} kg m/s")
print(f"Sideways momentum: {e * induction * thickness:.4e} kg m/s")
print(f"Electron wavelength: {wavelength * 1e12:.4f} pm")
print(f"Lorentz deflection, formula: {deflection * 1e6:.3f} microrad")
print(f"Lorentz deflection, trajectory: {traced_angle * 1e6:.3f} microrad")
print(f"Lateral shift within film: {deflection * thickness / 2 * 1e12:.3f} pm")
print(f"Thick test slab: {thick_slab * 1e3:.1f} mm")
print(f"Thick-slab angle, trajectory: {thick_angle:.5f} rad")
print(f"Thick-slab eBt/p: {thick_sine:.5f} (dimensionless)")
print(f"Direct-spot shift, Fourier sum: {spot_offsets[0] * 1e6:.1f} microrad")
print(f"Bragg-spot shift, Fourier sum: {spot_offsets[1] * 1e6:.1f} microrad")
print(f"Bragg angle theta_B: {bragg_angle * 1e3:.3f} mrad")
print(f"Scattering angle 2 theta_B: {scattering_angle * 1e3:.3f} mrad")
print(f"Flux quantum h/e: {h / e:.4e} Wb")
print(f"Deflection / scattering angle: {flux_ratio:.5e} (dimensionless)")
print(f"Scattering angle / deflection: {1 / flux_ratio:.1f} (dimensionless)")
for test_voltage, test_deflection, test_ratio in voltage_results:
    print(f"At {test_voltage / 1e3:.0f} kV: deflection "
          f"{test_deflection * 1e6:.3f} microrad, ratio {test_ratio:.5e}")
print(f"Required wall defocus: {defocus * 1e6:.2f} micrometre")
print(f"Bright centre, ray: {ray_bright:.5f} (background units)")
print(f"Bright centre, wave: {bright:.5f} (background units)")
print(f"Dark centre, ray: {ray_dark:.5f} (background units)")
print(f"Dark centre, wave: {dark:.5f} (background units)")
print(f"Contrast, wave: {wave_contrast:.5f} (dimensionless)")
print(f"Diffraction parameter a: {diffraction_parameter:.5f} (dimensionless)")
print(f"Weak-wall test parameter a: {test_parameter:.3f} (dimensionless)")
print(f"Weak-wall loss, wave: {weak_loss * 100:.3f} percent")
print(f"Weak-wall loss, formula: {predicted_weak_loss * 100:.3f} percent")
print(f"Ray-crossing defocus: {crossing_defocus * 1e6:.1f} micrometre")
print(f"Wave intensity at crossing: {crossing_bright:.4f} (background units)")
print(f"Source rms angle: {source_angle * 1e6:.0f} microrad")
print(f"Source blur rms width: {blur_width * 1e9:.3f} nm")
print(f"Source-blurred contrast: {blurred_contrast:.5f} (dimensionless)")
print(f"Source loss, wave sum: {blur_loss * 100:.3f} percent")
print(f"Source loss, formula: {predicted_blur_loss * 100:.3f} percent")
print(f"Source angle scale beta/C: {source_limit * 1e6:.1f} microrad")
print(f"Lattice defocus, formula: {lattice_defocus * 1e9:.3f} nm")
print(f"Lattice defocus, scan: {scanned_lattice_defocus * 1e9:.2f} nm")
print(f"Wall / lattice defocus: {defocus / lattice_defocus:.0f} (dimensionless)")
print("ALL CHECKS PASSED")
```

Output:

```
Accelerating voltage: 200 kV
Magnetic induction: 1.0 T
Film thickness: 50 nm
Lattice-plane spacing: 0.2 nm
Wall parameter delta: 20 nm
Target contrast: 0.10 (dimensionless)
Electron momentum: 2.6420e-22 kg m/s
Sideways momentum: 8.0109e-27 kg m/s
Electron wavelength: 2.5079 pm
Lorentz deflection, formula: 30.321 microrad
Lorentz deflection, trajectory: 30.321 microrad
Lateral shift within film: 0.758 pm
Thick test slab: 0.5 mm
Thick-slab angle, trajectory: 0.30806 rad
Thick-slab eBt/p: 0.30321 (dimensionless)
Direct-spot shift, Fourier sum: 30.3 microrad
Bragg-spot shift, Fourier sum: 30.2 microrad
Bragg angle theta_B: 6.270 mrad
Scattering angle 2 theta_B: 12.540 mrad
Flux quantum h/e: 4.1357e-15 Wb
Deflection / scattering angle: 2.41799e-03 (dimensionless)
Scattering angle / deflection: 413.6 (dimensionless)
At 100 kV: deflection 44.750 microrad, ratio 2.41795e-03
At 200 kV: deflection 30.321 microrad, ratio 2.41797e-03
At 300 kV: deflection 23.802 microrad, ratio 2.41798e-03
Required wall defocus: 65.96 micrometre
Bright centre, ray: 1.11111 (background units)
Bright centre, wave: 1.11064 (background units)
Dark centre, ray: 0.90909 (background units)
Dark centre, wave: 0.90927 (background units)
Contrast, wave: 0.10069 (dimensionless)
Diffraction parameter a: 0.03291 (dimensionless)
Weak-wall test parameter a: 0.050 (dimensionless)
Weak-wall loss, wave: 0.631 percent
Weak-wall loss, formula: 0.667 percent
Ray-crossing defocus: 659.6 micrometre
Wave intensity at crossing: 2.9192 (background units)
Source rms angle: 50 microrad
Source blur rms width: 3.298 nm
Source-blurred contrast: 0.09795 (dimensionless)
Source loss, wave sum: 2.722 percent
Source loss, formula: 2.719 percent
Source angle scale beta/C: 303.2 microrad
Lattice defocus, formula: 7.975 nm
Lattice defocus, scan: 7.95 nm
Wall / lattice defocus: 8271 (dimensionless)
ALL CHECKS PASSED
```
